# Three pictures of superlattice transport as limits of one Green's function: a numerical check

```python
"""Current through a biased superlattice from one Green's-function model.

Result under test (current in units of e*rho/hbar, energies in meV):
  j = T a sum_nu J_nu(x) J_{nu+1}(x)
      * integral de/(2 pi) A(e+nu a) A(e+(nu+1) a) F(e),   x = 2T/a
T     nearest-neighbour hopping         a   field drop per period, e*F*d
G     scattering width (FWHM)           A   Lorentzian G/(e^2+G^2/4)
F(e)  in-plane summed occupation / rho, e measured from the well level
rho   two-dimensional density of states including spin
Its limits are miniband conduction, Wannier-Stark hopping and
sequential tunnelling. Each is also computed from its own definition.
"""
import numpy as np
from scipy import constants as const
from scipy.special import jv

MEV = 1e-3 * const.e
KB = const.k / MEV                       # meV per kelvin
u = np.linspace(-9.0, 9.0, 12001)
EPS = 5.0 * np.sinh(u)                   # symmetric energy grid, meV
WEIGHT = 5.0 * np.cosh(u) * (u[1] - u[0]) / (2 * np.pi)


def occupation(mu, kT):
    return lambda e: kT * np.logaddexp(0.0, (mu - e) / kT)


def lorentz(e, G):
    return G / (e**2 + G**2 / 4)


def full_current(T, G, a, F):
    x = 2 * T / a
    nu = np.arange(int(x) + 25)
    shifted = EPS[None, :] + a * nu[:, None]
    overlap = lorentz(shifted, G) * lorentz(shifted + a, G)
    integral = overlap @ (WEIGHT * (F(EPS) - F(-EPS)))
    return T * a * np.sum(jv(nu, x) * jv(nu + 1, x) * integral)


def miniband(T, G, a, F):
    q = 2 * np.pi * np.arange(400) / 400
    harmonic = np.mean(np.cos(q) * F(-2 * T * np.cos(q)))
    return 2 * T * a * G / (a**2 + G**2) * harmonic


def stark_hopping(T, G, a, F):
    nu = np.arange(1, int(2 * T / a) + 26)
    return G * np.sum(nu * jv(nu, 2 * T / a)**2 * (F(-nu * a) - F(nu * a)))


def sequential(T, G, a, F):
    overlap = lorentz(EPS, G) * lorentz(EPS + a, G)
    return T**2 * np.sum(WEIGHT * overlap * (F(EPS) - F(EPS + a)))


def finite_chain(T, a, half=40):
    site = np.arange(-half, half + 1)
    off = -T * np.ones(2 * half)
    H = np.diag(-a * site.astype(float)) + np.diag(off, 1) + np.diag(off, -1)
    levels, U = np.linalg.eigh(H)
    return site, levels, U, half


def chain_keldysh(T, G, a, F):
    """Bond current from G< = Gr Sigma< Ga on a finite chain."""
    site, levels, U, c = finite_chain(T, a)
    g = 1.0 / (EPS[:, None] - levels + 0.5j * G)
    left = (g * U[c]) @ U.T
    right = (g * U[c + 1]) @ U.T
    source = G * F(EPS[:, None] + a * site)
    bond = 2 * T * np.sum(np.imag(left.conj() * right) * source, axis=1)
    return np.sum(WEIGHT * bond)


def chain_rates(T, G, a, F):
    """Incoherent flux through one bond, via numerical eigenstates."""
    site, levels, U, c = finite_chain(T, a)
    P = U**2
    fed = P * F(levels[None, :] + a * site[:, None])
    lower, upper = slice(0, c + 1), slice(c + 1, None)
    forward = fed[lower].sum(0) * P[upper].sum(0)
    backward = fed[upper].sum(0) * P[lower].sum(0)
    return G * np.sum(forward - backward)


def boltzmann(T, G, a, F, n=301):
    """Solve a f'(q) = G (F - f) by spectral differentiation."""
    q = 2 * np.pi * np.arange(n) / n
    k = np.fft.fftfreq(n) * n
    D = np.fft.ifft(1j * k[:, None] * np.fft.fft(np.eye(n), axis=0),
                    axis=0).real
    f = np.linalg.solve(a * D + G * np.eye(n), G * F(-2 * T * np.cos(q)))
    return np.mean(2 * T * np.sin(q) * f)


def deviations(T, G, a, F):
    ref = full_current(T, G, a, F)
    return ref, np.array([m(T, G, a, F) / ref - 1
                          for m in (miniband, stark_hopping, sequential)])


# ---------- tests of the general result and its limiting formulas ----------
temperature = 20.0
kT = KB * temperature
F_cold = occupation(-6.0, kT)
worst = 0.0
for T, G, a in [(5, 5, 5), (5, 1, 8), (0.5, 4, 3), (5, 2, 1)]:
    ratio = chain_keldysh(T, G, a, F_cold) / full_current(T, G, a, F_cold)
    worst = max(worst, abs(ratio - 1))
assert worst < 1e-5, worst
assert abs(boltzmann(5, 2, 3, F_cold) / miniband(5, 2, 3, F_cold) - 1) < 1e-6
for a in (3.0, 8.0):
    r = chain_rates(5, 1, a, F_cold) / stark_hopping(5, 1, a, F_cold)
    assert abs(r - 1) < 1e-6, r

# linear occupation: one law for all T, G, a; cubic: first disagreement
for T, G, a in [(5, 5, 5), (2, 7, 3), (6, 2, 4)]:
    factor = 2 * T * a * G / (a**2 + G**2)
    linear = full_current(T, G, a, lambda e: -e)
    assert abs(linear / (factor * T) - 1) < 1e-5
    cubic = full_current(T, G, a, lambda e: -e**3)
    law = factor * T * (3 * T**2 + a**2 + 0.75 * G**2)
    assert abs(cubic / law - 1) < 2e-3, cubic / law

# the same correction for a real thermal occupation with large kT
hot, mu_hot = 60.0, -60.0
n0 = 1 / (1 + np.exp(-mu_hot / hot))
predicted = (1 - n0) * (1 - 2 * n0) / hot**2 / 6 * (3 + 1 + 0.75) * 25
found = full_current(5, 5, 5, occupation(mu_hot, hot)) / (25 * n0) - 1
assert abs(found / predicted - 1) < 0.1, (found, predicted)

# the error of sequential tunnelling falls as the square of the hopping
F_weak = occupation(-1.0, kT)
err = [deviations(T, 4.0, 3.0, F_weak)[1][2] for T in (0.4, 0.2)]
assert 3.5 < err[0] / err[1] < 4.5, err


# ---------- layer structures behind the chosen hoppings ----------
mass, barrier_height = 0.067, 250.0      # GaAs mass, rough AlGaAs barrier
# The GaAs mass is used in the barrier too; the heavier AlGaAs mass would
# lower the hoppings, roughly halving that of the 6 nm barrier.
KIN = const.hbar**2 / (2 * mass * const.m_e) / MEV * 1e18   # meV nm^2


def layer_bands(well, barrier):
    d = well + barrier
    n = np.arange(-40, 41)
    diff = n[:, None] - n[None, :]
    V = barrier_height * barrier / d * np.sinc(diff * barrier / d)
    q = 2 * np.pi * (np.arange(24) + 0.5) / 24 - np.pi
    E = np.array([np.linalg.eigvalsh(
        V + np.diag(KIN * ((p + 2 * np.pi * n) / d)**2))[:2] for p in q])
    k = np.sqrt(E[:, 0] / KIN)
    kap = np.sqrt((barrier_height - E[:, 0]) / KIN)
    matching = (np.cos(k * well) * np.cosh(kap * barrier)
                + (kap**2 - k**2) / (2 * k * kap)
                * np.sin(k * well) * np.sinh(kap * barrier))
    assert np.max(np.abs(matching - np.cos(q))) < 0.02
    hop1 = -np.mean(E[:, 0] * np.cos(q))
    hop2 = -np.mean(E[:, 0] * np.cos(2 * q))
    return hop1, hop2, E[:, 0].mean(), E[:, 1].min() - E[:, 0].max()


strong = layer_bands(8.0, 2.0)
weak = layer_bands(8.0, 6.0)
assert 2.5 < strong[0] < 10 and 0.25 < weak[0] < 1.0

# ---------- worked example ----------
rho = mass * const.m_e / (np.pi * const.hbar**2)       # 1/(J m^2)
to_A_cm2 = const.e * MEV**2 * rho / const.hbar * 1e-4
rate = MEV / const.hbar * 1e-12                        # 1/ps per meV
print(f"temperature {temperature:.0f} K, kT = {kT:.3f} meV")
print(f"mass {mass} m_e, barrier height {barrier_height:.0f} meV")
print(f"density of states {rho * MEV * 1e-4:.3e} per meV cm^2")
print(f"worst chain/formula mismatch {worst:.1e}")
for name, b, s in (("8/2 nm", 2, strong), ("8/6 nm", 6, weak)):
    print(f"layers {name}: hopping {s[0]:.2f} meV, 2nd-neighbour "
          f"{s[1]:.3f} meV")
    print(f"  well level {s[2]:.1f} meV, gap to next miniband {s[3]:.1f} meV")

cases = [("miniband", 5.0, 1.0, 1.0, -6.0, 10.0, strong),
         ("Wannier-Stark", 5.0, 1.0, 8.0, -6.0, 10.0, strong),
         ("sequential", 0.5, 4.0, 3.0, -1.0, 14.0, weak),
         ("intermediate", 5.0, 5.0, 5.0, -6.0, 10.0, strong)]
table = {}
for name, T, G, a, mu, d, layers in cases:
    F = occupation(mu, kT)
    j, dev = deviations(T, G, a, F)
    table[name] = dev
    q = 2 * np.pi * np.arange(400) / 400
    n_red = np.mean(F(-2 * T * np.cos(q)))
    density = n_red * rho * MEV                        # 1/m^2
    heat = j / n_red * rate * a
    cut = full_current(T, G, a, lambda e: F(e) * (e > -layers[2])) / j - 1
    charge = const.e * density * d * 1e-9 / (13 * const.epsilon_0) * 1e3
    zener = np.exp(-layers[3]**2 * d**2 / (8 * KIN * a))
    print(f"{name}: T={T} G={G} a={a} mu={mu} meV, d={d:.0f} nm")
    print(f"  field {10 * a / d:.2f} kV/cm, J = {j * to_A_cm2:.4g} A/cm^2, "
          f"n = {density * 1e-4:.2e} cm^-2")
    print("  errors %: miniband {:.1f}, WS hopping {:.1f}, "
          "sequential {:.1f}".format(*(100 * dev)))
    print(f"  heating {heat:.3g} meV/ps per electron, "
          f"Zener probability {zener:.1e}")
    print(f"  one well's charge shifts a by {charge:.2f} meV (permittivity 13)")
    print(f"  removing source below well bottom: {100 * cut:.2f} % in J")

for index, name in enumerate(("miniband", "Wannier-Stark", "sequential")):
    size = np.abs(table[name])
    assert np.argmin(size) == index and size[index] < 0.06, (name, size)
assert np.min(np.abs(table["intermediate"])) > 0.05

mu300 = -80.0
_, warm = deviations(5, 5, 5, occupation(mu300, KB * 300))
print(f"intermediate at 300 K, mu = {mu300:.0f} meV: errors %")
print("  miniband {:.2f}, WS hopping {:.1f}, sequential {:.2f}".format(
    *(100 * warm)))
assert abs(warm[0]) < 0.05 and abs(warm[2]) < 0.05 and abs(warm[1]) > 0.5

print("map at 20 K, T=5, mu=-6 meV; letter = error below 10 %")
print("M miniband, W Wannier-Stark hopping, S sequential")
ratios = (0.1, 0.3, 1.0, 3.0, 10.0)
print("a/T \\ G/T " + " ".join(f"{r:>5}" for r in ratios))
chart = {}
for ra in reversed(ratios):
    row = []
    for rg in ratios:
        dev = deviations(5.0, 5.0 * rg, 5.0 * ra, F_cold)[1]
        mark = "".join(c if abs(v) < 0.1 else "-" for c, v in zip("MWS", dev))
        chart[rg, ra] = mark
        row.append(f"{mark:>5}")
    print(f"{ra:>9} " + " ".join(row))
assert "M" in chart[0.1, 0.1]
assert "W" in chart[0.1, 1.0] and "W" in chart[0.1, 10.0]
assert "S" in chart[0.1, 10.0] and "S" in chart[10.0, 0.1]
print("all tests passed")
```

Printed output:

```
temperature 20 K, kT = 1.723 meV
mass 0.067 m_e, barrier height 250 meV
density of states 2.799e+10 per meV cm^2
worst chain/formula mismatch 1.5e-11
layers 8/2 nm: hopping 6.47 meV, 2nd-neighbour -0.701 meV
  well level 44.3 meV, gap to next miniband 75.9 meV
layers 8/6 nm: hopping 0.60 meV, 2nd-neighbour -0.008 meV
  well level 45.4 meV, gap to next miniband 114.0 meV
miniband: T=5.0 G=1.0 a=1.0 mu=-6.0 meV, d=10 nm
  field 1.00 kV/cm, J = 2.885e+04 A/cm^2, n = 2.75e+10 cm^-2
  errors %: miniband -0.5, WS hopping 99.3, sequential -80.8
  heating 6.54 meV/ps per electron, Zener probability 8.7e-56
  one well's charge shifts a by 3.83 meV (permittivity 13)
  removing source below well bottom: -0.00 % in J
Wannier-Stark: T=5.0 G=1.0 a=8.0 mu=-6.0 meV, d=10 nm
  field 8.00 kV/cm, J = 8642 A/cm^2, n = 2.75e+10 cm^-2
  errors %: miniband -18.2, WS hopping 3.0, sequential -28.1
  heating 15.7 meV/ps per electron, Zener probability 1.3e-07
  one well's charge shifts a by 3.83 meV (permittivity 13)
  removing source below well bottom: -0.04 % in J
sequential: T=0.5 G=4.0 a=3.0 mu=-1.0 meV, d=14 nm
  field 2.14 kV/cm, J = 642.5 A/cm^2, n = 2.24e+10 cm^-2
  errors %: miniband -8.0, WS hopping 172.7, sequential -0.2
  heating 0.538 meV/ps per electron, Zener probability 8.0e-82
  one well's charge shifts a by 4.36 meV (permittivity 13)
  removing source below well bottom: -0.03 % in J
intermediate: T=5.0 G=5.0 a=5.0 mu=-6.0 meV, d=10 nm
  field 5.00 kV/cm, J = 3.227e+04 A/cm^2, n = 2.75e+10 cm^-2
  errors %: miniband -11.1, WS hopping 90.9, sequential -50.2
  heating 36.6 meV/ps per electron, Zener probability 9.7e-12
  one well's charge shifts a by 3.83 meV (permittivity 13)
  removing source below well bottom: -0.17 % in J
intermediate at 300 K, mu = -80 meV: errors %
  miniband -0.94, WS hopping 99.2, sequential -1.61
map at 20 K, T=5, mu=-6 meV; letter = error below 10 %
M miniband, W Wannier-Stark hopping, S sequential
a/T \ G/T   0.1   0.3   1.0   3.0  10.0
     10.0   -WS   -WS   -WS   --S   --S
      3.0   -WS   -WS   --S   --S   --S
      1.0   MW-   MW-   ---   ---   --S
      0.3   M--   M--   M--   ---   --S
      0.1   M--   M--   M--   ---   --S
all tests passed
```
